**Flux-dependent hopping from eliminating the bridges of a rhombus**

Two hub sites at energy 0 are linked through two bridge sites at energy Δ by hoppings of magnitude t, and f is the flux through the rhombus in units of h/e. The downfolded hopping at energy E has magnitude 2t²|cos(πf)|/|E − Δ|, which vanishes at f = 1/2. The program asserts this in two gauges by inverting the bridge block, and compares the level formula and the Wannier hopping with diagonalisation of the four-site matrix. It also asserts that an electron started on one hub does not reach the other at half flux, that a bridge mismatch removes the zero, and that diagonal hoppings with half-turn symmetry only move it. Orbital overlaps integrated on a grid reproduce the Peierls phase of the loop and the shrinking of each link. For a 100 nm square with t = 20 µeV and Δ = 200 µeV, the output shows the hub splitting falling from 7.703 µeV at zero field to zero at 206.8 mT. A rough estimate that includes the first excited shell of each bridge and direct tunnelling moves this zero to about 228 mT. It leaves out higher shells and the actual barrier shape, which also affect the position.

## Numerical check

```python
"""Downfolding a rhombus in a magnetic field.

Hubs A, B (energy 0) are linked through bridges u, d (energy Delta) by hopping
-t with Peierls phases. With f = flux/(h/e), result under test:
    |tau(E)| = 2 t^2 |cos(pi f)| / |E - Delta|,
so the hub-hub hopping MAGNITUDE depends on the field and is zero at f = 1/2.
Energies are in micro-eV, lengths in nm, fields in T unless named otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

# ---------- inputs: rough typical values for gate-defined GaAs dots ----------
side = 100.0            # nm, side of the square (right-angled rhombus)
t = 20.0                # micro-eV
Delta = 200.0           # micro-eV
confinement = 3.0       # meV, harmonic level spacing of one dot
mass_ratio = 0.067      # effective mass / electron mass
g_factor = 0.44         # magnitude
temperature = 0.050     # K
mismatch = 5.0          # micro-eV, difference of the two bridge energies
spin_orbit_length = 2000.0   # nm, path length for one radian of spin rotation

e_over_hbar = const.e / const.hbar * 1e-18        # 1/(T nm^2)
flux_quantum = const.h / const.e * 1e18           # T nm^2
hbar_ueV_ns = const.hbar / const.e * 1e15         # micro-eV ns
area = side**2
B_half = flux_quantum / (2 * area)
half_diag = side / np.sqrt(2)
sites = np.array([[-half_diag, 0], [half_diag, 0], [0, half_diag], [0, -half_diag]])
nodes, weights = np.polynomial.legendre.leggauss(8)


def centred_gauge(x, y, B):
    return -B * y / 2, B * x / 2


def odd_gauge(x, y, B):
    """Shifted Landau gauge plus the gradient of B*(0.3 x y + 0.002 x^2 y)."""
    return (-B * (y - 37) + B * (0.3 * y + 0.004 * x * y),
            B * (0.3 * x + 0.002 * x**2))


def link_phase(start, end, B, gauge):
    """Phase of the amplitude start -> end for charge -e, by quadrature."""
    step = end - start
    points = start + np.outer((nodes + 1) / 2, step)
    ax, ay = gauge(points[:, 0], points[:, 1], B)
    return -e_over_hbar * np.sum(weights / 2 * (ax * step[0] + ay * step[1]))


def hamiltonian(f, gauge=centred_gauge, delta=0.0, bridge_hop=0.0,
                direct_hop=0.0, links=(t, t, t, t)):
    B = f * flux_quantum / area
    H = np.diag([0, 0, Delta + delta / 2, Delta - delta / 2]).astype(complex)
    bonds = [(0, 2, links[0]), (2, 1, links[1]), (0, 3, links[2]),
             (3, 1, links[3]), (2, 3, bridge_hop), (0, 1, direct_hop)]
    for j, i, size in bonds:
        H[i, j] = -size * np.exp(1j * link_phase(sites[j], sites[i], B, gauge))
        H[j, i] = np.conj(H[i, j])
    return H


def downfold(H, E):
    return H[:2, :2] + H[:2, 2:] @ np.linalg.inv(E * np.eye(2) - H[2:, 2:]) @ H[2:, :2]


def splitting(H):
    levels = np.linalg.eigvalsh(H)
    return levels[1] - levels[0]


# ---------- downfolded hopping and on-site shift, in two gauges ----------
for gauge in (centred_gauge, odd_gauge):
    for f in (0.0, 0.13, 0.37, 0.5, 0.81, 1.5):
        for E in (-30.0, 0.0, 55.0, 310.0):
            eff = downfold(hamiltonian(f, gauge), E)
            assert abs(abs(eff[1, 0]) - 2*t**2*abs(np.cos(np.pi*f))/abs(E-Delta)) < 1e-9
            assert abs(eff[0, 0] - 2 * t**2 / (E - Delta)) < 1e-9

# ---------- exact levels, and hopping between Wannier states ----------


def wannier_hopping(H):
    """Hopping between symmetrically orthonormalised hub states of the low pair."""
    levels, vectors = np.linalg.eigh(H)
    left, _, right = np.linalg.svd(vectors[:2, :2])
    rotation = left @ right
    return abs((rotation @ np.diag(levels[:2]) @ rotation.conj().T)[1, 0])


for f in (0.0, 0.2, 0.45, 0.5, 0.7, 1.0):
    H = hamiltonian(f, odd_gauge)
    c = abs(np.cos(np.pi * f))
    formula = [Delta/2 - np.sqrt(Delta**2/4 + 2*t**2*(1 + s*c)) for s in (1, -1)]
    assert np.allclose(np.linalg.eigvalsh(H)[:2], formula, atol=1e-9)
    assert abs(wannier_hopping(H) - splitting(H) / 2) < 1e-9

# ---------- dynamics of an electron started on hub A ----------
W0 = splitting(hamiltonian(0.0))
transfer_time = np.pi * hbar_ueV_ns / W0
times = np.linspace(0, 4 * transfer_time, 8001)


def probabilities(f):
    levels, vectors = np.linalg.eigh(hamiltonian(f))
    waves = np.exp(-1j * np.outer(times, levels) / hbar_ueV_ns)
    return abs((waves * vectors[0].conj()) @ vectors.T)**2


prob_zero, prob_half = probabilities(0.0), probabilities(0.5)
leak = 8 * t**2 / (Delta**2 + 8 * t**2)
assert prob_zero[:, 1].max() > 0.9
assert prob_half[:, 1].max() < 1e-20
assert abs((prob_half[:, 2] + prob_half[:, 3]).max() - leak) < 1e-4  # time grid

# ---------- unequal paths: the zero is lost ----------
links = (17.0, 24.0, 31.0, 12.0)
for f in (0.1, 0.5, 0.77):
    eff = downfold(hamiltonian(f, odd_gauge, delta=40.0, links=links), 15.0)
    a_u = links[0] * links[1] / (15.0 - Delta - 20.0)
    a_d = links[2] * links[3] / (15.0 - Delta + 20.0)
    assert abs(abs(eff[1, 0])**2 - (a_u**2+a_d**2+2*a_u*a_d*np.cos(2*np.pi*f))) < 1e-9
tau_mis = [abs(downfold(hamiltonian(f, delta=mismatch), 0.0)[1, 0]) for f in (0, 0.5)]
mismatch_fraction = tau_mis[1] / tau_mis[0]
assert abs(mismatch_fraction - mismatch / (2 * Delta)) < 1e-10
gap_mismatch = splitting(hamiltonian(0.5, delta=mismatch))
scan = [splitting(hamiltonian(f, delta=mismatch)) for f in np.linspace(0, 1, 401)]
assert gap_mismatch > 1e-3 and min(scan) > gap_mismatch - 1e-9

# ---------- half-turn symmetric extra hoppings: the zero only moves ----------
test_bridge, test_direct = 10.0, 0.3
half_turn = np.eye(4)[[1, 0, 3, 2]]
even = np.array([[1, 1, 0, 0], [0, 0, 1, 1]]) / np.sqrt(2)
odd = np.array([[1, -1, 0, 0], [0, 0, 1, -1]]) / np.sqrt(2)


def extended(f):
    return hamiltonian(f, bridge_hop=test_bridge, direct_hop=test_direct)


def parity_gap(f):
    H = extended(f)
    assert np.allclose(half_turn @ H @ half_turn, H, atol=1e-10)
    return (np.linalg.eigvalsh(even @ H @ even.T)[0]
            - np.linalg.eigvalsh(odd @ H @ odd.T)[0])


f_cross = brentq(parity_gap, 0.3, 0.8, xtol=1e-14)
H_cross = extended(f_cross)
assert splitting(H_cross) < 1e-8
D = Delta - np.linalg.eigvalsh(H_cross)[0]
cos_formula = -test_bridge/D - test_direct*(D**2 - test_bridge**2)/(2*t**2*D)
assert abs(np.cos(np.pi * f_cross) - cos_formula) < 1e-8
assert splitting(extended(0.5)) > 0.1

# ---------- orbitals of a displaced harmonic dot in a field (hbar = m = 1) ----------
x, y, X, Y, wc = sp.symbols("x y X Y omega_c", real=True)
Om = sp.symbols("Omega", positive=True)


def kinetic_x(psi):
    return -sp.I * sp.diff(psi, x) - wc * y / 2 * psi


def kinetic_y(psi):
    return -sp.I * sp.diff(psi, y) + wc * x / 2 * psi


r2 = (x - X)**2 + (y - Y)**2
for m in (0, 1, -1):
    polynomial = 1 if m == 0 else (x - X) + m * sp.I * (y - Y)
    psi = polynomial * sp.exp(-sp.I * wc * (X*y - Y*x) / 2 - Om * r2 / 2)
    H_psi = (kinetic_x(kinetic_x(psi)) + kinetic_y(kinetic_y(psi))) / 2
    H_psi += (Om**2 - wc**2 / 4) * r2 / 2 * psi
    energy = (abs(m) + 1) * Om + m * wc / 2
    assert sp.simplify(sp.expand(sp.simplify((H_psi - energy*psi)/psi*polynomial))) == 0

# ---------- overlaps on a grid: Peierls phase and shrinking magnitude ----------
mass = mass_ratio * const.m_e
hbar2_over_m = const.hbar**2 / mass / const.e * 1e21      # meV nm^2
axis = np.arange(-170.0, 170.1, 2.5)
gx, gy = np.meshgrid(axis, axis, indexing="ij")


def dot_scales(B):
    cyclotron = const.hbar * B / mass * 1e3               # meV
    omega = np.sqrt(confinement**2 + cyclotron**2 / 4)    # meV
    return cyclotron, omega, np.sqrt(hbar2_over_m / omega)


def orbital(site, m, B):
    length = dot_scales(B)[2]
    px, py = sites[site]
    ax, ay = centred_gauge(px, py, B)
    dx, dy = gx - px, gy - py
    gauss = np.exp(-(dx**2 + dy**2) / (2 * length**2)) / (np.sqrt(np.pi) * length)
    shape = 1 if m == 0 else (dx + 1j * m * dy) / length
    return shape * gauss * np.exp(-1j * e_over_hbar * (ax * gx + ay * gy))


def overlap(a, b):
    return np.sum(a.conj() * b) * 2.5**2


f_test = 0.3
B_test = f_test * flux_quantum / area
s_orb = [orbital(i, 0, B_test) for i in range(4)]
loop = (overlap(s_orb[0], s_orb[3]) * overlap(s_orb[3], s_orb[1])
        * overlap(s_orb[1], s_orb[2]) * overlap(s_orb[2], s_orb[0]))
assert abs(np.angle(loop) - 2 * np.pi * f_test) < 1e-6


def overlap_formula(distance, B):
    length = dot_scales(B)[2]
    return np.exp(-distance**2 / (4 * length**2)
                  - distance**2 * length**2 * (e_over_hbar * B)**2 / 16)


for B in (0.0, B_test, B_half):
    numeric = abs(overlap(orbital(0, 0, B), orbital(2, 0, B)))
    assert abs(numeric / overlap_formula(side, B) - 1) < 1e-6
S0 = overlap_formula(side, 0.0)
shrink = overlap_formula(side, B_half) / S0
diagonal_hop = t * overlap_formula(2 * half_diag, 0.0) / S0

# ---------- estimate with direct tunnelling and first excited bridge shell ----------


def path_sum(B, excited, direct):
    """Second-order hopping A -> B; each hopping is scaled by its overlap."""
    cyclotron, omega, _ = dot_scales(B)
    hub_a, hub_b = orbital(0, 0, B), orbital(1, 0, B)
    total = -t / S0 * overlap(hub_b, hub_a) if direct else 0.0
    for bridge in (2, 3):
        for m in ((0, 1, -1) if excited else (0,)):
            mid = orbital(bridge, m, B)
            energy = Delta + 1e3 * (abs(m) * omega + m * cyclotron / 2)
            total -= (t / S0)**2 * overlap(hub_b, mid) * overlap(mid, hub_a) / energy
    assert abs(np.imag(total)) < 1e-6          # half-turn symmetry makes it real
    return np.real(total)


def zero_field_of(excited, direct):
    return brentq(path_sum, 0.5*B_half, 1.5*B_half, args=(excited, direct), xtol=1e-10)


assert abs(zero_field_of(False, False) / B_half - 1) < 1e-6
B_direct = zero_field_of(False, True)
B_excited = zero_field_of(True, False)
B_both = zero_field_of(True, True)

# ---------- spin-orbit rotation along the two paths ----------
pauli_x = np.array([[0, 1], [1, 0]], complex)
pauli_y = np.array([[0, -1j], [1j, 0]])
angle = side / spin_orbit_length


def spin_rotation(start, end):
    dx, dy = (sites[end] - sites[start]) / side
    return (np.cos(angle / 2) * np.eye(2)
            - 1j * np.sin(angle / 2) * (dy * pauli_x - dx * pauli_y))


upper = spin_rotation(2, 1) @ spin_rotation(0, 2)
lower = spin_rotation(3, 1) @ spin_rotation(0, 3)
spin_residue = np.linalg.norm(upper - lower, 2) / 2
assert abs(spin_residue - np.sin(angle / 2)**2) < 1e-12

# ---------- atomic-size plaquette ----------
atom_side, atom_field = 0.4, 10.0
f_atom = atom_field * atom_side**2 / flux_quantum
atom_loss = 2 * np.sin(np.pi * f_atom / 2)**2
assert abs(atom_loss / (np.pi**2 * f_atom**2 / 2) - 1) < 1e-5

# ---------- output ----------
cyc, _, _ = dot_scales(B_half)
print(f"side of square = {side:.0f} nm, area = {area:.0f} nm^2")
print(f"link hopping t = {t:.0f} ueV, bridge energy Delta = {Delta:.0f} ueV")
print(f"flux quantum h/e = {flux_quantum:.1f} T nm^2")
print(f"field at half a flux quantum = {B_half*1e3:.1f} mT")
print(f"leading hopping 2t^2/Delta at zero field = {2*t**2/Delta:.3f} ueV")
print("f | field (mT) | exact splitting | 4t^2|cos|/Delta | phase-only (ueV)")
for f in (0, 0.125, 0.25, 0.375, 0.5, 0.75, 1.0):
    lead = 4 * t**2 * abs(np.cos(np.pi * f)) / Delta
    W = abs(splitting(hamiltonian(f)))
    print(f"{f:.3f} | {2*f*B_half*1e3:.1f} | {W:.3f} | {lead:.3f} | {W0:.3f}")
print(f"hub-pair energy at half flux = {np.linalg.eigvalsh(hamiltonian(0.5))[0]:.3f} ueV")
print(f"Wannier hopping at f=0 = {wannier_hopping(hamiltonian(0)):.3f} ueV")
print(f"Wannier hopping at f=0.25 = {wannier_hopping(hamiltonian(0.25)):.3f} ueV")
print(f"transfer time at zero field = {transfer_time:.3f} ns")
print(f"largest probability on B, f=0: {prob_zero[:, 1].max():.3f}")
print(f"largest probability on B, f=1/2, below 1e-20: {prob_half[:, 1].max() < 1e-20}")
print(f"largest probability on bridges, f=1/2: {leak:.4f}")
print(f"bridge mismatch = {mismatch:.1f} ueV")
print(f"  hopping left at f=1/2, fraction of f=0: {mismatch_fraction:.4f}")
print(f"  exact splitting left at f=1/2 = {gap_mismatch:.4f} ueV")
print(f"symmetry test: t' = {test_bridge:.1f} ueV, t_d = {test_direct:.1f} ueV")
print(f"  exact crossing moves to f = {f_cross:.4f}")
print(f"  splitting at f=1/2 = {splitting(extended(0.5)):.3f} ueV")
print(f"confinement energy = {confinement:.1f} meV, mass ratio = {mass_ratio}")
print(f"dot length l at zero field = {dot_scales(0.0)[2]:.2f} nm")
print(f"cyclotron energy at half flux = {cyc:.3f} meV")
print(f"link overlap at half flux / zero field = {shrink:.4f}")
print(f"estimated tunnelling along a diagonal = {diagonal_hop:.4f} ueV")
print(f"  ratio to 2t^2/Delta = {diagonal_hop*Delta/(2*t**2):.4f}")
print(f"  ratio to Delta = {diagonal_hop/Delta:.2e}")
print(f"zero with direct tunnelling = {B_direct*1e3:.1f} mT")
print(f"zero with first excited bridge shell = {B_excited*1e3:.1f} mT")
print(f"zero with both = {B_both*1e3:.1f} mT, shift = {100*(B_both/B_half-1):.1f} %")
print(f"spin-orbit length = {spin_orbit_length:.0f} nm per radian")
print(f"  hopping left at f=1/2, fraction of f=0: {spin_residue:.2e}")
zeeman = g_factor * const.physical_constants["Bohr magneton in eV/T"][0] * B_half * 1e6
print(f"Zeeman splitting at half flux (g = {g_factor}) = {zeeman:.2f} ueV")
print(f"thermal energy at {temperature*1e3:.0f} mK = {const.k*temperature/const.e*1e6:.2f} ueV")
print(f"atomic plaquette: side {atom_side} nm, field {atom_field:.0f} T, f = {f_atom:.2e}")
print(f"  fractional loss of hopping = {atom_loss:.2e}")
print("all good")
```

Printed output:

```
side of square = 100 nm, area = 10000 nm^2
link hopping t = 20 ueV, bridge energy Delta = 200 ueV
flux quantum h/e = 4135.7 T nm^2
field at half a flux quantum = 206.8 mT
leading hopping 2t^2/Delta at zero field = 4.000 ueV
f | field (mT) | exact splitting | 4t^2|cos|/Delta | phase-only (ueV)
0.000 | 0.0 | 7.703 | 8.000 | 7.703
0.125 | 51.7 | 7.116 | 7.391 | 7.703
0.250 | 103.4 | 5.445 | 5.657 | 7.703
0.375 | 155.1 | 2.946 | 3.061 | 7.703
0.500 | 206.8 | 0.000 | 0.000 | 7.703
0.750 | 310.2 | 5.445 | 5.657 | 7.703
1.000 | 413.6 | 7.703 | 8.000 | 7.703
hub-pair energy at half flux = -3.923 ueV
Wannier hopping at f=0 = 3.852 ueV
Wannier hopping at f=0.25 = 2.723 ueV
transfer time at zero field = 0.268 ns
largest probability on B, f=0: 1.000
largest probability on B, f=1/2, below 1e-20: True
largest probability on bridges, f=1/2: 0.0741
bridge mismatch = 5.0 ueV
  hopping left at f=1/2, fraction of f=0: 0.0125
  exact splitting left at f=1/2 = 0.0944 ueV
symmetry test: t' = 10.0 ueV, t_d = 0.3 ueV
  exact crossing moves to f = 0.5400
  splitting at f=1/2 = 0.967 ueV
confinement energy = 3.0 meV, mass ratio = 0.067
dot length l at zero field = 19.47 nm
cyclotron energy at half flux = 0.357 meV
link overlap at half flux / zero field = 0.9656
estimated tunnelling along a diagonal = 0.0274 ueV
  ratio to 2t^2/Delta = 0.0068
  ratio to Delta = 1.37e-04
zero with direct tunnelling = 207.7 mT
zero with first excited bridge shell = 227.6 mT
zero with both = 228.5 mT, shift = 10.5 %
spin-orbit length = 2000 nm per radian
  hopping left at f=1/2, fraction of f=0: 6.25e-04
Zeeman splitting at half flux (g = 0.44) = 5.27 ueV
thermal energy at 50 mK = 4.31 ueV
atomic plaquette: side 0.4 nm, field 10 T, f = 3.87e-04
  fractional loss of hopping = 7.39e-07
all good
```
